# Onset of the Tunnelling Instanton for Interstitial Hydrogen: Leading Order and Corrections: a numerical check

```python
"""
Result under test: the periodic imaginary-time orbit (instanton) of a particle
at a smooth barrier branches off the barrier top at
    T_c = hbar*omega_b/(2*pi*k_B),   omega_b = 2*pi*c*wavenumber,
provided the barrier softens away from its top.
Symbols: omega_b magnitude of the imaginary angular frequency, V0 barrier height,
a width of the barrier V0/cosh(x/a)^2, t = T/T_c, u = hbar*omega_b/(k_B*T).
Reduced units in the tests: hbar = mass = omega_b = 1, so 1/(k_B*T_c) = 2*pi.
Example: proton hopping in Ga2O3, with rough typical parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk

PI = np.pi
NODES, WEIGHTS = np.polynomial.legendre.leggauss(160)


def orbit(barrier, energy, reach):
    """Period and abbreviated action of the orbit in the inverted barrier."""
    gap = lambda x: barrier(x) - energy
    left = brentq(gap, -reach, 0.0, xtol=1e-15)
    right = brentq(gap, 0.0, reach, xtol=1e-15)
    angle = 0.5 * PI * NODES
    half = 0.5 * (right - left)
    x = 0.5 * (right + left) + half * np.sin(angle)
    dx = half * np.cos(angle) * 0.5 * PI * WEIGHTS
    speed = np.sqrt(2 * (barrier(x) - energy))
    return 2 * np.sum(dx / speed), 2 * np.sum(dx * speed)


def transmission(barrier, slope, energy, far):
    """Transmission from direct integration of the Schroedinger equation."""
    def momentum(x):
        p = np.sqrt(2 * (energy - barrier(x)))
        return p, -slope(x) / (2 * p**2)      # p and p'/(2p)
    p, r = momentum(far)
    start = np.array([1, 1j * p - r], dtype=complex) / np.sqrt(p)
    rhs = lambda x, y: np.array([y[1], 2 * (barrier(x) - energy) * y[0]])
    sol = solve_ivp(rhs, (far, -far), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    p, r = momentum(-far)
    incoming = np.sqrt(p) * 0.5 * (psi + (dpsi + r * psi) / (1j * p))
    return 1 / abs(incoming)**2


def log_sech_transmission(energy, v0):
    """Log of the closed-form transmission of the sech^2 barrier."""
    y = 2 * PI * np.sqrt(v0 * energy)
    c = 0.5 * PI * np.sqrt(16 * v0**2 - 1)
    log_sinh2 = 2 * (y + np.log1p(-np.exp(-2 * y)) - np.log(2))
    log_cosh2 = 2 * (c + np.log1p(np.exp(-2 * c)) - np.log(2))
    return log_sinh2 - np.logaddexp(log_sinh2, log_cosh2)


def thermal_flux(v0, t):
    """Quantum/classical flux, most probable energy, share below the top."""
    beta = 2 * PI / t
    s = np.linspace(1e-4, np.sqrt(v0 + 40 / beta), 40001)
    energy = s**2
    density = beta * np.exp(-beta * (energy - v0)
                            + log_sech_transmission(energy, v0))
    total = trapezoid(density * 2 * s, s)
    low = energy <= v0
    share = trapezoid((density * 2 * s)[low], s[low]) / total
    return total, energy[np.argmax(density)], share


def parabolic_factor(t):
    return (PI / t) / np.sin(PI / t)


def instanton_factor(v0, t):
    return 2*PI*np.sqrt(2*v0*t) * np.exp(2*PI*v0*(1 - t)**2 / t)


# ---------------- example inputs ----------------
wavenumber = 1000.0            # 1/cm, given
height_eV = 0.4                # rough static barrier
omega_b = 2 * PI * sc.c * wavenumber * 100
quantum_eV = sc.hbar * omega_b / sc.e
T_c = sc.hbar * omega_b / (2 * PI * sc.k)
v0 = height_eV / quantum_eV
m_H = sc.m_p
m_D = sc.physical_constants["deuteron mass"][0]
a_SI = np.sqrt(2 * height_eV * sc.e / m_H) / omega_b
a = np.sqrt(2 * v0)
assert abs(T_c - 229) < 0.5

# ---------------- fluctuation matrix of a discretized thermal path ----------
beads = 128
ring = 2*np.eye(beads) - np.roll(np.eye(beads), 1, 0) - np.roll(np.eye(beads), -1, 0)


def ring_eigenvalues(beta):
    return np.linalg.eigvalsh((beads / beta)**2 * ring - np.eye(beads))


beta_zero = brentq(lambda b: ring_eigenvalues(b)[1], 5, 8)
T_ring = sc.hbar * omega_b / (sc.k * beta_zero)
assert abs(T_ring / T_c - 1) < 3e-4       # finite number of beads
assert np.sum(ring_eigenvalues(2*PI/1.1) < 0) == 1
assert np.sum(ring_eigenvalues(2*PI/0.9) < 0) == 3

# ---------------- orbit periods for several barrier shapes ----------------
sech = lambda x: v0 / np.cosh(x / a)**2
sech_slope = lambda x: -2 * v0 / a * np.tanh(x / a) / np.cosh(x / a)**2
q = np.sqrt(2 / v0)
cosine = lambda x: 0.5 * v0 * (1 + np.cos(q * x))
for shape, reach in ((sech, 12 * a), (cosine, PI / q)):
    assert abs(orbit(shape, 0.9999 * v0, reach)[0] / (2 * PI) - 1) < 2e-4
    periods = [orbit(shape, f * v0, reach)[0] for f in (0.99, 0.8, 0.5, 0.2)]
    assert periods[0] > 2 * PI and np.all(np.diff(periods) > 0)
assert abs(orbit(cosine, 0.3*v0, PI/q)[0] / (4*ellipk(0.7)) - 1) < 1e-5

b3, g4, amp = 0.5, 0.3, 0.05
soft = lambda x: -x**2 / 2 + b3 * x**3 / 3 + g4 * x**4 / 4
shift = orbit(soft, -amp**2 / 2, 0.2)[0] / (2 * PI) - 1
assert abs(shift / ((3*g4/8 + 5*b3**2/12) * amp**2) - 1) < 0.03
steep = lambda x: -x**2 / 2 - 0.1 * x**4
steep_period = orbit(steep, -0.1, 2.0)[0] / (2 * PI)
assert steep_period < 0.999               # orbit exists above T_c here

# ---------------- sech^2 instanton: energy and action ----------------
t_test = 0.6
e_orbit = brentq(lambda e: orbit(sech, e, 12*a)[0] - 2*PI/t_test,
                 0.05 * v0, 0.999 * v0)
action = 2 * PI / t_test * e_orbit + orbit(sech, e_orbit, 12 * a)[1]
assert abs(e_orbit / (v0 * t_test**2) - 1) < 1e-5
assert abs(action / (2 * PI * v0 * (2 - t_test)) - 1) < 1e-5

# ---------------- transmission and thermal averages ----------------
for e in (-0.3, 0.2):
    direct = transmission(lambda x: -x**2 / 2, lambda x: -x, e, 20.0)
    assert abs(direct * (1 + np.exp(-2 * PI * e)) - 1) < 1e-4
for f in (0.6, 1.1):
    direct = transmission(sech, sech_slope, f * v0, 12 * a)
    assert abs(direct / np.exp(log_sech_transmission(f*v0, v0)) - 1) < 1e-4

t_room = 300 / T_c
u_room = 2 * PI / t_room
eps = np.linspace(-30, 20, 100001)        # energy relative to the top
average = trapezoid(u_room * np.exp(-u_room*eps - np.logaddexp(0, -2*PI*eps)), eps)
n = np.arange(1, 200001)
product = np.prod(1 / (1 - (u_room / (2 * PI * n))**2))
assert abs(average / parabolic_factor(t_room) - 1) < 1e-5
assert abs(product / parabolic_factor(t_room) - 1) < 1e-5
for t in (t_room, 2.0, 2.6):
    peak = minimize_scalar(lambda x: 2*PI/t*x + np.logaddexp(0, -2*PI*x),
                           bounds=(-2, 2), method="bounded",
                           options={"xatol": 1e-10}).x
    assert abs(peak - np.log(t - 1) / (2 * PI)) < 1e-5

# high-barrier limits of the exact sech^2 thermal flux
assert abs(thermal_flux(30.0, 2.6)[0] / parabolic_factor(2.6) - 1) < 0.02
assert abs(thermal_flux(30.0, 0.5)[0] / instanton_factor(30.0, 0.5) - 1) < 0.02

# ---------------- friction: Hessian of barrier plus oscillator bath ---------
gamma = 0.2                                # trial friction / omega_b
modes = 400
theta = (np.arange(modes) + 0.5) * PI / (2 * modes)
w = np.tan(theta)
dw = (1 + w**2) * PI / (2 * modes)
coupling = np.sqrt(2 * gamma / PI * dw) * w
hessian = np.diag(np.concatenate(([-1 + np.sum(coupling**2 / w**2)], w**2)))
hessian[0, 1:] = hessian[1:, 0] = -coupling
mu_bath = np.sqrt(-np.linalg.eigvalsh(hessian)[0])
mu = np.sqrt(1 + gamma**2 / 4) - gamma / 2
assert abs(mu_bath / mu - 1) < 1e-4


# ---------------- mass and transverse zero-point energy ----------------
def crossover_from_barrier(barrier, mass):
    h = 1e-3 * a_SI
    curvature = (barrier(h) - 2 * barrier(0.0) + barrier(-h)) / h**2
    return sc.hbar * np.sqrt(-curvature / mass) / (2 * PI * sc.k)


static = lambda x: height_eV * sc.e / np.cosh(x / a_SI)**2
OH_well, OH_saddle = 3300.0, 2000.0       # 1/cm, rough
zero_point_J = 0.5 * sc.h * sc.c * 100 * (OH_saddle - OH_well)
dressed = lambda x: static(x) + zero_point_J / np.cosh(x / a_SI)**2
T_D = crossover_from_barrier(static, m_D)
T_dressed = crossover_from_barrier(dressed, m_H)
dressed_eV = dressed(0.0) / sc.e
assert abs(crossover_from_barrier(static, m_H) / T_c - 1) < 1e-5
assert abs(T_D / (T_c * np.sqrt(m_H / m_D)) - 1) < 1e-5
assert abs(T_dressed / (T_c * np.sqrt(dressed_eV / height_eV)) - 1) < 1e-5


# ---------------- zero-point energy of the well along the path --------------
def well_factor(t):
    u = 2 * PI / t
    return 2 * np.sinh(u / 2) / u


levels = np.arange(200) + 0.5
assert abs(1 / np.sum(np.exp(-2*PI*levels)) / (2*PI*well_factor(1.0)) - 1) < 1e-10

e_cos_half = brentq(lambda e: orbit(cosine, e, PI/q)[0] - 4*PI,
                    0.01 * v0, 0.9 * v0)
T_zp_cos = T_c * 2 * PI / orbit(cosine, 0.5, PI / q)[0]
T_zp_sech = T_c * 2 * PI / orbit(sech, 0.5, 12 * a)[0]

# ---------------- printed numbers ----------------
print(f"imaginary-mode magnitude: {wavenumber:.0f} 1/cm")
print(f"angular frequency omega_b: {omega_b:.4e} rad/s")
print(f"hbar*omega_b: {quantum_eV*1e3:.2f} meV")
print(f"hbar*omega_b/k_B: {quantum_eV*sc.e/sc.k:.1f} K")
print(f"crossover temperature T_c: {T_c:.2f} K")
print(f"T_c from 128-bead fluctuation matrix: {T_ring:.2f} K")
print(f"small-orbit period 2*pi/omega_b: {2*PI/omega_b*1e15:.2f} fs")
print(f"2*T_c (parabola: peak energy at top): {2*T_c:.1f} K")
print(f"steepening barrier: orbit period/(2*pi/omega_b): {steep_period:.3f}")
print(f"static barrier V0 (rough): {height_eV:.2f} eV")
print(f"V0/(hbar*omega_b): {v0:.3f}")
print(f"V0/(k_B*T_c): {2*PI*v0:.2f}")
print(f"sech^2 width a: {a_SI*1e9:.4f} nm")
print(f"cosine-barrier site spacing: {PI*a_SI*1e9:.3f} nm")
print(f"attempt frequency omega_b/(2*pi): {omega_b/(2*PI):.3e} 1/s")
for T in (600.0, 300.0, 240.0, T_c, T_c / 2):
    t = T / T_c
    total, peak, share = thermal_flux(v0, t)
    rate = omega_b / (2 * PI) * np.exp(-height_eV * sc.e / (sc.k * T))
    para = f"{parabolic_factor(t):.3f}" if t > 1.001 else "not defined"
    print(f"T = {T:.1f} K: classical hop rate {rate:.3e} 1/s")
    print(f"  factor: parabola {para}, exact sech^2 {total:.4g}")
    print(f"  peak energy {peak*quantum_eV:.3f} eV, flux below top {100*share:.1f} %")
    print(f"  well zero-point factor (not in above): {well_factor(t):.4g}")
print(f"T_c/2: sech^2 instanton factor: {instanton_factor(v0, 0.5):.4g}")
print(f"T_c/2: sech^2 orbit energy: {height_eV/4:.3f} eV")
print(f"T_c/2: cosine orbit energy: {e_cos_half*quantum_eV:.4f} eV")
print(f"well zero-point energy: {quantum_eV*500:.1f} meV")
print(f"orbit energy = zero point, sech^2: {T_zp_sech:.1f} K")
print(f"orbit energy = zero point, cosine: {T_zp_cos:.1f} K")
print(f"deuterium crossover: {T_D:.1f} K")
print(f"trial friction gamma/omega_b: {gamma:.2f}")
print(f"crossover with this friction: {mu*T_c:.1f} K")
print(f"O-H mode, well and saddle (rough): {OH_well:.0f}, {OH_saddle:.0f} 1/cm")
print(f"transverse zero-point change: {zero_point_J/sc.e*1e3:.1f} meV")
print(f"barrier with this change: {dressed_eV:.3f} eV")
print(f"crossover with this change: {T_dressed:.1f} K")
print(f"its Boltzmann rate factor at T_c: {np.exp(-zero_point_J/(sc.k*T_c)):.1f}")
print("all assertions hold")
```

Running it gives:

```
imaginary-mode magnitude: 1000 1/cm
angular frequency omega_b: 1.8837e+14 rad/s
hbar*omega_b: 123.98 meV
hbar*omega_b/k_B: 1438.8 K
crossover temperature T_c: 228.99 K
T_c from 128-bead fluctuation matrix: 229.01 K
small-orbit period 2*pi/omega_b: 33.36 fs
2*T_c (parabola: peak energy at top): 458.0 K
steepening barrier: orbit period/(2*pi/omega_b): 0.972
static barrier V0 (rough): 0.40 eV
V0/(hbar*omega_b): 3.226
V0/(k_B*T_c): 20.27
sech^2 width a: 0.0465 nm
cosine-barrier site spacing: 0.146 nm
attempt frequency omega_b/(2*pi): 2.998e+13 1/s
T = 600.0 K: classical hop rate 1.309e+10 1/s
  factor: parabola 1.287, exact sech^2 1.308
  peak energy 0.407 eV, flux below top 36.4 %
  well zero-point factor (not in above): 1.257
T = 300.0 K: classical hop rate 5.716e+06 1/s
  factor: parabola 3.542, exact sech^2 2.994
  peak energy 0.377 eV, flux below top 75.0 %
  well zero-point factor (not in above): 2.275
T = 240.0 K: classical hop rate 1.195e+05 1/s
  factor: parabola 20.867, exact sech^2 6.242
  peak energy 0.356 eV, flux below top 88.5 %
  well zero-point factor (not in above): 3.334
T = 229.0 K: classical hop rate 4.713e+04 1/s
  factor: parabola not defined, exact sech^2 7.795
  peak energy 0.348 eV, flux below top 90.8 %
  well zero-point factor (not in above): 3.676
T = 114.5 K: classical hop rate 7.408e-05 1/s
  factor: parabola not defined, exact sech^2 3.215e+05
  peak energy 0.100 eV, flux below top 100.0 %
  well zero-point factor (not in above): 42.61
T_c/2: sech^2 instanton factor: 2.846e+05
T_c/2: sech^2 orbit energy: 0.100 eV
T_c/2: cosine orbit energy: 0.0124 eV
well zero-point energy: 62.0 meV
orbit energy = zero point, sech^2: 90.1 K
orbit energy = zero point, cosine: 151.5 K
deuterium crossover: 162.0 K
trial friction gamma/omega_b: 0.20
crossover with this friction: 207.2 K
O-H mode, well and saddle (rough): 3300, 2000 1/cm
transverse zero-point change: -80.6 meV
barrier with this change: 0.319 eV
crossover with this change: 204.6 K
its Boltzmann rate factor at T_c: 59.4
all assertions hold
```
